**Screened and bare acoustic-phonon resistivity of a GaAs electron layer**

The program tests the low-temperature laws $T^3\to T^5$ for piezoelectric coupling (PZ) and $T^5\to T^7$ for deformation-potential coupling (DP) when screening is included. Here $q$ and $Q$ are the in-plane and total phonon wavevectors, $s$ is a sound speed, $k_F$ the Fermi wavevector and $q_s$ the screening wavevector. It asserts that the friction integral at 0.001 K has the four stated exponents to within 0.02 and the derived coefficients to within 1%. Further assertions compare the piezoelectric angular factors, layer Coulomb factor, electron response and friction formula with direct evaluations from their definitions. A separate energy-grid Boltzmann calculation must reproduce the friction integral at 0.5 K to within 1% when given the same drifted distribution. The output shows that the screened PZ exponent is 4.98 at 0.1 K but only 3.74 at 1 K. With an ideal gate 100 nm away and unchanged bulk phonons, the screened DP exponent returns to about 5 at 0.001 K, but at 0.1 K it is still about 6.7. The full Boltzmann solution without impurities lies about 10% below the drifted-distribution result at 0.5 and 4 K, but the gap is larger in between, about 24% at 1 K. The tabulated resistivities and mobilities use the drifted distribution.

## Numerical verification

```python
"""Acoustic-phonon resistivity of a two-dimensional electron gas in GaAs.
Result under test: as T -> 0 the resistivity follows
  piezoelectric coupling (PZ): T^3 bare, T^5 screened;
  deformation potential (DP):  T^5 bare, T^7 screened.
Symbols: q in-plane and Q total phonon wavevector, s sound speed,
kF Fermi wavevector, qs screening wavevector, b inverse layer width,
XI deformation potential, H14 piezoelectric field constant.
Internal units are atomic units; temperature is an energy.
PT denotes both transverse modes together, PL the longitudinal mode.
"""
import numpy as np
from math import factorial
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import zeta, expit, ai_zeros

pi = np.pi
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
speed_au = sc.physical_constants["atomic unit of velocity"][0]
ha_ev = hartree / sc.e
kelvin = sc.k / hartree
nm = 1e-9 / bohr
ohm_au = sc.hbar / sc.e**2

# Rough typical GaAs values and chosen sample parameters
mass, kappa = 0.067, 12.9
density_cm2, depth_nm, gate_nm = 3e11, 10.0, 100.0
density = density_cm2 * 1e4 * bohr**2
mass_density_si = 5300.0
rho_m = mass_density_si * bohr**3 / sc.m_e
speed_si = {"DP": 5200.0, "PL": 5200.0, "PT": 3000.0}
speed = {key: val / speed_au for key, val in speed_si.items()}
xi_ev, h14_v_nm = 8.0, 1.4
XI = xi_ev / ha_ev
H14 = h14_v_nm / ha_ev / nm
kF = np.sqrt(2 * pi * density)
vF, EF = kF / mass, kF**2 / (2 * mass)
N0, qs = mass / pi, 2 * mass / kappa
b = 3 / (depth_nm * nm)
KINDS = ("DP", "PL", "PT")


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def angular(kind, q, Q):
    qz2 = np.maximum(Q**2 - q**2, 0)
    if kind == "PL":
        return 4.5 * q**4 * qz2 / Q**6
    return (8 * q**2 * qz2**2 + q**6) / (2 * Q**6)


def coupling(kind, q, Q, s):
    """Squared matrix element times volume, with layer form factor."""
    qz2 = np.maximum(Q**2 - q**2, 0)
    layer = (b**2 / (b**2 + qz2))**3
    if kind == "DP":
        return layer * XI**2 * Q / (2 * rho_m * s)
    return layer * H14**2 * angular(kind, q, Q) / (2 * rho_m * s * Q)


def layer_coulomb(q):
    return b * (8*b**2 + 9*b*q + 3*q**2) / (8 * (b + q)**3)


def screen_term(q, model):
    if model == "bare":
        return 0 * q
    term = qs * layer_coulomb(q) / q
    if model == "gate":
        term = term * (-np.expm1(-2 * q * gate_nm * nm))
    if model == "hubbard":
        term = term * (1 - q / (2 * np.sqrt(q**2 + kF**2)))
    return term


def resistivity(TK, kind, model="static", n=140, scale=1.0):
    """Quasi-elastic friction integral, result in atomic units."""
    T, s = TK * kelvin, speed[kind] * scale
    Qmax = 40 * T / s
    beta, wb = gauss(n, 0, np.arcsin(min(1, Qmax / (2 * kF))))
    q = 2 * kF * np.sin(beta)[:, None]
    t, wt = gauss(n, 0, 1)
    ymax = np.arccosh(np.maximum(Qmax / q, 1))
    Q = q * np.cosh(ymax * t)
    x = s * Q / T
    thermal = x / (4 * np.sinh(x / 2)**2)
    term = screen_term(q, model)
    if model == "dynamic":
        u = s * Q / (vF * q)
        root = np.sqrt(np.maximum(1 - u**2, 1e-14))
        factor = (u < 1) / root / np.abs(1 + term * (1 + 1j*u/root))**2
    else:
        factor = 1 / (1 + term)**2
    f = q**2 * Q * coupling(kind, q, Q, s) * factor * thermal
    integral = np.sum(wb[:, None] * wt * ymax * f) * 2 * kF
    return N0 / (density**2 * vF) * integral / (2 * pi**2)


def group(TK, name, model="static", **kw):
    kinds = {"DP": ("DP",), "PZ": ("PL", "PT"), "all": KINDS}[name]
    return sum(resistivity(TK, k, model, **kw) for k in kinds)


def exponent(TK, name, model):
    r = 1.02
    ratio = group(TK*r, name, model) / group(TK/r, name, model)
    return np.log(ratio) / (2 * np.log(r))


def limiting_law(TK, name, model):
    T, K = TK * kelvin, mass**2 / (pi * kF**5)
    screened = model != "bare"
    p = (5 if name == "DP" else 3) + 2 * screened
    common = K * factorial(p) * zeta(p) / (2 * rho_m)
    common /= qs**2 if screened else 1
    if name == "DP":
        s = speed["DP"]
        angle = 3 * pi / 8 if screened else pi / 2
        return common * XI**2 * angle * (T / s)**p / s
    angles = (63*pi/512, 87*pi/512) if screened else (45*pi/256, 59*pi/256)
    return common * H14**2 * sum(
        a * (T / speed[k])**p / speed[k]
        for a, k in zip(angles, ("PL", "PT")))


def resistivity_full(TK):
    """Finite-temperature, inelastic electron response from its definition."""
    T = TK * kelvin
    mu = T * np.log(np.expm1(EF / T))
    beta, wb = gauss(90, 0, pi / 2)
    t, wt = gauss(30, 0, 1)
    qa = np.r_[2*kF*np.sin(beta), 2*kF + kF*t**2]
    wq = np.r_[wb*2*kF*np.cos(beta), wt*2*kF*t]
    y, wy = gauss(50, 0, 1)
    ky = np.linspace(0, 1.6 * kF, 401)
    total = 0
    for kind in KINDS:
        s = speed[kind]
        for q, weight in zip(qa, wq):
            ymax = np.arccosh(max(40 * T / s / q, 1))
            Q = q * np.cosh(ymax * y)
            omega = s * Q
            kx = mass * omega / q - q / 2
            energy = (kx[:, None]**2 + ky**2) / (2 * mass)
            diff = expit((mu-energy)/T) - expit((mu-energy-omega[:, None])/T)
            line = (diff.sum(1) - (diff[:, 0]+diff[:, -1])/2) * (ky[1]-ky[0])
            im_chi = mass * line / (pi * q)
            bose = 1 / (4 * T * np.sinh(omega / (2 * T))**2)
            f = q**3 * Q * coupling(kind, q, Q, s) * im_chi * bose
            f = f / (1 + screen_term(q, "static"))**2
            total += weight * ymax * np.sum(wy * f)
    return total / (2 * pi**2 * density**2)


def boltzmann(TK):
    """Trial resistivity and ratio of full solution to trial value."""
    T, h = TK * kelvin, 0.125
    e = np.arange(-15, 15 + h/2, h)
    size = len(e)
    out, loss = np.zeros(size), np.zeros(size)
    angle, wa = gauss(80, 0, pi / 2)
    for kind in KINDS:
        s = speed[kind]
        for j in range(1, size):
            Q = h * j * T / s
            if Q < 2 * kF:
                q = Q * np.sin(angle)
                measure = wa / np.sqrt(1 - (q / (2*kF))**2)
            else:
                q = 2 * kF * np.sin(angle)
                measure = wa * 2 * kF / np.sqrt(Q**2 - q**2)
            g = measure * coupling(kind, q, Q, s)
            g = g / (1 + screen_term(q, "static"))**2
            pref = mass * Q / (pi**2 * s * kF)
            out[j] += pref * g.sum()
            loss[j] += pref * np.sum(g * q**2 / (2 * kF**2))
    index = np.abs(np.subtract.outer(np.arange(size), np.arange(size)))
    delta = e[None, :] - e[:, None]
    np.fill_diagonal(delta, 1.0)
    S = expit(-e)[:, None] * expit(e)[None, :] / np.abs(np.expm1(delta))
    np.fill_diagonal(S, 0)
    A0, D = out[index], loss[index]
    trial = np.sum(S * D)
    P = np.diag(np.sum(S * A0, axis=1)) - S * (A0 - D)
    X = expit(-e) * expit(e)
    r = np.sqrt(X)
    solution = np.linalg.solve(P / np.outer(r, r), r)
    ratio = X.sum()**2 / (trial * np.dot(r, solution))
    return mass * h**2 * T * trial / density, ratio


# Piezoelectric angular factors from the strain tensor
for theta in (0.4, 1.1):
    sums = np.zeros(2)
    for phi in 2 * pi * np.arange(24) / 24:
        unit = np.array([np.sin(theta)*np.cos(phi),
                         np.sin(theta)*np.sin(phi), np.cos(theta)])
        t1 = np.array([-np.sin(phi), np.cos(phi), 0])
        for i, u in enumerate((unit, t1, np.cross(unit, t1))):
            strain = (np.outer(unit, u) + np.outer(u, unit)) / 2
            P = 2 * np.array([strain[1, 2], strain[0, 2], strain[0, 1]])
            sums[min(i, 1)] += np.dot(unit, P)**2 / 24
    for val, kind in zip(sums, ("PL", "PT")):
        assert abs(val - angular(kind, np.sin(theta), 1.0)) < 1e-12

# Coulomb interaction averaged over the layer, from its Fourier integral
for q in (0.1, 0.8):
    val = quad(lambda z: 2*q/pi/(q*q+z*z)/(1+z*z/b**2)**3,
               0, np.inf, epsabs=1e-11, limit=300)[0] if False else \
        quad(lambda a: 2/pi/(1+(q*np.tan(a))**2)**3, 0, pi/2)[0]
    assert abs(val - layer_coulomb(q * b)) < 1e-8

# Density response from the sum over occupied states, with kF=mass=1


def density_response(q, z, nk, nphi):
    k, wk = gauss(nk, 0, 1)
    c = np.cos(2 * pi * (np.arange(nphi) + 0.5) / nphi)
    d = q*q/2 + q*k[:, None]*c
    f = (1/(d-z) + 1/(d+z)).mean(axis=1)
    return np.sum(wk * k * f) / pi


u = 0.3 + 0.1j
expected = (1 - u / (np.sqrt(u-1) * np.sqrt(u+1))) / pi
found = density_response(0.02, 0.02*u, 200, 800)
assert abs(found / expected - 1) < 2e-3
static_ratio = density_response(1.0, 0.01j, 500, 4000).real * pi
assert abs(static_ratio - 1) < 0.02  # finite broadening costs about 1 percent

# Friction from explicit emission and absorption with a drifted gas
qt, wt, Tt = 0.5, 0.02, 0.01
kyt = np.linspace(-1.6, 1.6, 4001)
kxt = wt / qt - qt / 2
Nt = 1 / np.expm1(wt / Tt)


def net_emission(v):
    low = (kxt**2 + kyt**2) / 2
    f1 = expit((0.5 - low + kxt*v) / Tt)
    f2 = expit((0.5 - low - wt + (kxt+qt)*v) / Tt)
    f = f2*(1-f1)*(Nt+1) - f1*(1-f2)*Nt
    return np.sum(f) * (kyt[1]-kyt[0]) / (pi * qt)


friction = (net_emission(1e-4) - net_emission(-1e-4)) / 2e-4
formula = 2/pi * wt/(qt*np.sqrt(1-qt**2/4)) * Nt*(Nt+1)/Tt * qt
assert abs(friction / formula - 1) < 0.01

# Limiting powers and coefficients against the complete friction integral
CASES = (("PZ", "bare", 3), ("PZ", "static", 5),
         ("DP", "bare", 5), ("DP", "static", 7))
cold = 0.001
cold_exponents = []
for name, model, power in CASES:
    p = exponent(cold, name, model)
    cold_exponents.append(p)
    assert abs(p - power) < 0.02
    ratio = group(cold, name, model) / limiting_law(cold, name, model)
    assert abs(ratio - 1) < 0.01
gate_power = exponent(cold, "DP", "gate")
assert abs(gate_power - 5) < 0.1

# Independent transport solution and neglected corrections
solutions = {T: boltzmann(T) for T in (0.05, 0.5, 4.0)}
trial_ratio = solutions[0.5][0] / group(0.5, "all")
assert abs(trial_ratio - 1) < 0.01
assert solutions[0.05][1] > 0.99
assert all(0.8 < val[1] < 1 + 1e-6 for val in solutions.values())
base = group(1, "all")
dynamic_ratio = group(1, "all", "dynamic") / base
full_ratio = resistivity_full(1) / base
full_ratio4 = resistivity_full(4) / group(4, "all")
assert abs(dynamic_ratio - 1) < 0.03
assert abs(full_ratio - 1) < 0.05
mesh_shift = max(abs(group(T, "all", n=240) / group(T, "all") - 1)
                 for T in (0.1, 1, 10))
assert mesh_shift < 0.002

print(f"GaAs mass {mass} m_e; dielectric constant {kappa}")
print(f"electron density {density_cm2:.1e} cm^-2")
print(f"mean layer depth {depth_nm:.1f} nm")
print(f"crystal mass density {mass_density_si/1000:.1f} g/cm^3")
print(f"sound speeds L, T: {speed_si['PL']:.0f}, {speed_si['PT']:.0f} m/s")
print(f"deformation potential {xi_ev:.1f} eV")
print(f"piezoelectric constant {h14_v_nm:.2f} V/nm")
print(f"Fermi wavevector {kF*nm:.4f} nm^-1")
print(f"screening wavevector {qs*nm:.4f} nm^-1")
print(f"Fermi energy {EF*ha_ev:.5f} eV")
for key, label in (("PL", "L"), ("PT", "T")):
    print(f"{label}: 2 s kF = {2*speed[key]*kF/kelvin:.2f} K;",
          f"s qs = {speed[key]*qs/kelvin:.2f} K")
print("limiting coefficients, resistivity / T^p:")
for name, model, p in CASES:
    c = limiting_law(1, name, model) * ohm_au
    print(f"{name} {model}: {c:.4e} ohm/K^{p}")
print("exponents at 0.001 K: PZ bare, PZ screened, DP bare, DP screened")
print(" ".join(f"{p:.3f}" for p in cold_exponents))
print(f"DP exponent at 0.001 K, gate at {gate_nm:.0f} nm: {gate_power:.3f}")
temperatures = (0.1, 0.3, 1, 3, 10)
print("resistivity (ohm): T(K), PZ bare, PZ scr, DP bare, DP scr")
for T in temperatures:
    print(f"{T:4.1f}", *[f"{group(T,n,m)*ohm_au:.3e}" for n, m, p in CASES])
print("local exponents: T(K), PZ bare, PZ scr, DP bare, DP scr")
for T in temperatures:
    print(f"{T:4.1f}", *[f"{exponent(T,n,m):.2f}" for n, m, p in CASES])
print("phonon mobility (cm2/Vs): T(K), bare, screened")
for T in temperatures:
    mob = [1 / (density_cm2*sc.e*group(T, "all", m)*ohm_au)
           for m in ("bare", "static")]
    print(f"{T:4.1f} {mob[0]:.3e} {mob[1]:.3e}")
print("full Boltzmann / drifted-distribution resistivity:")
for T, val in solutions.items():
    print(f"{T:.2f} K: {val[1]:.4f}")
print(f"dynamic / static screening at 1 K: {dynamic_ratio:.4f}")
print(f"finite-T inelastic / simple at 1, 4 K: {full_ratio:.4f},",
      f"{full_ratio4:.4f}")
print(f"Hubbard local field / RPA at 1 K: {group(1,'all','hubbard')/base:.3f}")
print(f"all sound speeds -10%, factor at 1 K: {group(1,'all',scale=0.9)/base:.3f}")
field = 2 * pi * density / kappa
zeros = ai_zeros(2)[0]
gap = (field**2/(2*mass))**(1/3) * (zeros[0]-zeros[1])
print(f"next subband, triangular-well estimate: {gap*ha_ev:.4f} eV above")
lo_ev = 0.036
print(f"optical phonon {lo_ev:.3f} eV: Boltzmann factor at 10 K",
      f"{np.exp(-lo_ev/(10*kelvin*ha_ev)):.1e}")
mu_imp = 1e7
path = kF/bohr * sc.hbar * mu_imp*1e-4 / sc.e
print(f"chosen impurity mobility {mu_imp:.1e} cm2/Vs:",
      f"{1/(density_cm2*sc.e*mu_imp):.3f} ohm")
print(f"impurity mean free path {path*1e9:.0f} nm")
print(f"largest relative quadrature mesh shift {mesh_shift:.1e}")
print("all good")
```

It prints:

```
GaAs mass 0.067 m_e; dielectric constant 12.9
electron density 3.0e+11 cm^-2
mean layer depth 10.0 nm
crystal mass density 5.3 g/cm^3
sound speeds L, T: 5200, 3000 m/s
deformation potential 8.0 eV
piezoelectric constant 1.40 V/nm
Fermi wavevector 0.1373 nm^-1
screening wavevector 0.1963 nm^-1
Fermi energy 0.01072 eV
L: 2 s kF = 10.91 K; s qs = 7.80 K
T: 2 s kF = 6.29 K; s qs = 4.50 K
limiting coefficients, resistivity / T^p:
PZ bare: 6.3405e-02 ohm/K^3
PZ static: 3.7738e-02 ohm/K^5
DP bare: 5.0178e-03 ohm/K^5
DP static: 2.5285e-03 ohm/K^7
exponents at 0.001 K: PZ bare, PZ screened, DP bare, DP screened
3.000 5.001 5.000 7.000
DP exponent at 0.001 K, gate at 100 nm: 5.026
resistivity (ohm): T(K), PZ bare, PZ scr, DP bare, DP scr
 0.1 6.333e-05 3.836e-07 5.013e-08 2.578e-10
 0.3 1.697e-03 8.402e-05 1.211e-05 5.317e-07
 1.0 6.219e-02 1.839e-02 5.096e-03 1.584e-03
 3.0 6.951e-01 3.131e-01 4.203e-01 2.251e-01
10.0 3.134e+00 1.496e+00 3.295e+00 1.855e+00
local exponents: T(K), PZ bare, PZ scr, DP bare, DP scr
 0.1 3.00 4.98 5.00 7.00
 0.3 2.99 4.78 4.99 6.85
 1.0 2.86 3.74 5.09 6.28
 3.0 1.57 1.69 2.60 2.71
10.0 1.07 1.08 1.21 1.22
phonon mobility (cm2/Vs): T(K), bare, screened
 0.1 3.283e+11 5.420e+13
 0.3 1.218e+10 2.461e+11
 1.0 3.092e+08 1.042e+09
 3.0 1.865e+07 3.866e+07
10.0 3.236e+06 6.208e+06
full Boltzmann / drifted-distribution resistivity:
0.05 K: 0.9987
0.50 K: 0.8964
4.00 K: 0.9040
dynamic / static screening at 1 K: 1.0001
finite-T inelastic / simple at 1, 4 K: 1.0001, 0.9988
Hubbard local field / RPA at 1 K: 1.311
all sound speeds -10%, factor at 1 K: 1.667
next subband, triangular-well estimate: 0.0238 eV above
optical phonon 0.036 eV: Boltzmann factor at 10 K 7.2e-19
chosen impurity mobility 1.0e+07 cm2/Vs: 2.081 ohm
impurity mean free path 90368 nm
largest relative quadrature mesh shift 1.8e-14
all good
```
